**Square-root scaling of line-laser power with scan speed**

For a uniform laser strip of width w moving at speed v over a thick solid, the absorbed power per line length at fixed peak rise Δ tends to P = (Δ/2)√(πkCvw) when Pe = vw/D is large. Here k is the conductivity, C the heat capacity per volume and D = k/C. The program asserts that a Bessel-function solution with conduction along the scan agrees with a direct sum of heat pulses, and that the limiting scaling is a square root. A separate finite-volume solver in depth tests the one-dimensional law, the heated depth, the linear scaling of a thin film, temperature-dependent properties and buried absorption. For rough hot-silicon values, a 0.1 mm line at 2 m/s needs 87.5 W/mm with lateral conduction, against 83.7 W/mm from the reduced law. At 0.1 m/s, where Pe is 0.88, the local exponent is only 0.32 and the reduced law is a poor approximation. In the one-dimensional model, an assumed constant absorption depth of 3 µm raises the required power at 2 m/s by about 12%. For silicon and light near 0.8 µm this overstates the effect, because the absorption depth shrinks strongly on heating.

## Numerical check

```python
"""
Result under test: a line laser of width w scanned at speed v over a thick solid
needs absorbed power per line length
    P = (rise / 2) * sqrt(pi * k * C * v * w)
for a fixed peak temperature rise, when Pe = v*w/D is large.
k: conductivity, C: heat capacity per volume, D = k/C: diffusivity,
dwell = w/v: heating time, q = P/w: absorbed flux (uniform strip).
S = Pe/2: strip width in units of 2D/v.
The full answer keeps conduction along the scan; the reduced one drops it.
"""
import numpy as np
from scipy.constants import Stefan_Boltzmann, zero_Celsius
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, erfcx, kv, kve

# Chosen inputs: rough values for hot silicon and a diode line laser
k = 25.0                 # W/(m K)
C = 2.2e6                # J/(m^3 K)
D = k / C
width = 1.0e-4           # m
speed = 2.0              # m/s
T_start = 400.0 + zero_Celsius
T_peak = 1300.0 + zero_Celsius
T_melt = 1410.0 + zero_Celsius
rise = T_peak - T_start
T_mid = 0.5 * (T_start + T_peak)
absorption_depth = 3.0e-6
wafer = 775e-6
line_length = 10e-3
dwell = width / speed


def sqrt_law(v):
    return 0.5 * rise * np.sqrt(np.pi * k * C * v * width)


def strip_peak(S):
    """Peak factor G and its distance b from the trailing edge (units 2D/v)."""
    def slope(b):
        return kve(0, S - b) - kve(0, b) * np.exp(-2 * b)
    b = brentq(slope, 1e-9, S / 2)
    a = S - b
    G = a * (kve(0, a) + kve(1, a))
    G += b * np.exp(-2 * b) * (kve(0, b) - kve(1, b))
    return G, b


def full_power(v):
    S = v * width / (2 * D)
    return rise * np.pi * k * S / strip_peak(S)[0]


def local_exponent(power, v):
    h = 1e-3
    return np.log(power(v * np.exp(h)) / power(v * np.exp(-h))) / (2 * h)


def pulse_sum_peak(pe):
    """Peak k*theta/(q*w) from summed heat pulses; lengths in w, times in w^2/D."""
    y = np.linspace(1e-9, np.sqrt(4 / pe + 160 / pe**2), 20001)

    def theta(x):
        centre = x + pe * y**2
        f = erf((centre + 0.5) / (2 * y)) - erf((centre - 0.5) / (2 * y))
        return simpson(f, x=y) / np.sqrt(np.pi)
    best = minimize_scalar(lambda x: -theta(x), bounds=(-0.5, 0.5),
                           method="bounded", options={"xatol": 1e-8})
    return -best.fun, best.x


def gaussian_peak(pe, lateral):
    """Peak k*theta/P for a Gaussian whose full width at half maximum is w."""
    variance = 1 / (8 * np.log(2))
    y = np.linspace(0, np.sqrt(8 / pe), 8001)
    spread = variance + (2 * y**2 if lateral else 0 * y)

    def theta(x):
        f = np.exp(-(x + pe * y**2)**2 / (2 * spread))
        f = f / np.sqrt(2 * np.pi * spread)
        return 2 * simpson(f, x=y) / np.sqrt(np.pi)
    best = minimize_scalar(lambda x: -theta(x), bounds=(-1.5, 0.5),
                           method="bounded", options={"xatol": 1e-8})
    return -best.fun


def depth_solver(q, time, thickness=600e-6, variable=False, buried=0.0):
    """Finite-volume heating in depth: surface rise and equivalent depth."""
    n = 160
    edges = thickness * np.expm1(4 * np.linspace(0, 1, n + 1)) / np.expm1(4)
    dz = np.diff(edges)
    gap = 0.5 * (dz[1:] + dz[:-1])
    source = np.zeros(n)
    if buried > 0:
        source = q * (np.exp(-edges[:-1] / buried) - np.exp(-edges[1:] / buried))
    else:
        source[0] = q

    def conductivity(T):
        return k * T_mid / T if variable else k + 0 * T

    def capacity(T):
        return C * (1 + 1.5e-4 * (T - T_mid)) if variable else C + 0 * T

    def rate(t, T):
        flow = conductivity(0.5 * (T[1:] + T[:-1])) * (T[:-1] - T[1:]) / gap
        gain = source.copy()
        gain[:-1] -= flow
        gain[1:] += flow
        return gain / (dz * capacity(T))

    run = solve_ivp(rate, (0, time), np.full(n, T_start), method="LSODA",
                    lband=1, uband=1, rtol=1e-7, atol=1e-5, t_eval=[time])
    assert run.success
    T = run.y[:, -1]
    surface = T[0] - T_start
    if buried == 0:
        surface += q * dz[0] / (2 * conductivity(T[0]))
    return surface, np.sum((T - T_start) * dz) / surface


# Full two-dimensional conduction: heat-pulse sum against Bessel result
speeds = [0.1, 0.5, 2.0, 8.0]
for v in speeds:
    pe = v * width / D
    G, b = strip_peak(pe / 2)
    numerical, position = pulse_sum_peak(pe)
    assert abs(numerical / (2 * G / (np.pi * pe)) - 1) < 1e-5
    assert abs((position + 0.5) - 2 * b / pe) < 2e-3

# Limiting exponent from the heat-pulse sum alone: fourfold speed, twice power
power_ratio = pulse_sum_peak(400.0)[0] / pulse_sum_peak(1600.0)[0]
assert abs(power_ratio - 2) < 0.02

# Size of the first correction at very large Peclet number
S_large = 1e6
G_large, b_large = strip_peak(S_large)
b_estimate = brentq(lambda b: b - 0.25 * np.log(S_large / b), 0.1, 20)
deficit = 1 - G_large / np.sqrt(2 * np.pi * S_large)
assert abs(b_estimate / b_large - 1) < 0.05
assert abs(deficit / ((b_estimate + 0.25) / (2 * S_large)) - 1) < 0.05

# Gaussian beam: dropping lateral conduction is accurate at large Pe
assert abs(gaussian_peak(400.0, True) / gaussian_peak(400.0, False) - 1) < 0.01
pe_example = speed * width / D
gaussian_reduced = rise * k / gaussian_peak(pe_example, False) / 1e3
gaussian_full = rise * k / gaussian_peak(pe_example, True) / 1e3

# One-dimensional law and heated depth against the depth solver
flux = sqrt_law(speed) / width
surface_rise, heated_depth = depth_solver(flux, dwell)
assert abs(surface_rise / rise - 1) < 3e-3
assert abs(heated_depth / (0.5 * np.sqrt(np.pi * D * dwell)) - 1) < 5e-3

# Cause: a fixed heated depth makes required power proportional to speed
film = 2e-6
film_flux = rise * C * film / dwell
film_short = depth_solver(film_flux, dwell, thickness=film)[0]
film_long = depth_solver(film_flux, 4 * dwell, thickness=film)[0]
film_exponent = np.log(4 * film_long / (4 * film_short)) / np.log(4)
assert abs(film_exponent - 1) < 0.01


# Temperature-dependent properties preserve the scaling, not the prefactor
def variable_flux(time):
    guess = 0.5 * rise * np.sqrt(np.pi * k * C / time)
    return guess * brentq(
        lambda f: depth_solver(f * guess, time, variable=True)[0] - rise,
        0.5, 1.6, xtol=1e-5)


variable_short = variable_flux(dwell)
variable_long = variable_flux(4 * dwell)
variable_ratio = variable_short / variable_long
assert abs(variable_ratio - 2) < 6e-3


# Absorption spread exponentially in depth
def buried_power(v):
    time = width / v
    root = np.sqrt(D * time)
    length = 2 * root / np.sqrt(np.pi)
    length -= absorption_depth * (1 - erfcx(root / absorption_depth))
    return rise * k * width / length


buried_rise = depth_solver(buried_power(speed) / width, dwell,
                           buried=absorption_depth)[0]
assert abs(buried_rise / rise - 1) < 3e-3

# Insulated wafer back: image sources, at the slowest speed of the table
S_slow = speeds[0] * width / (2 * D)
G_slow, b_slow = strip_peak(S_slow)
image_sum = 0.0
for n in range(1, 5):
    h = n * wafer * speeds[0] / D
    image_sum += 2 * quad(lambda s: np.exp(s) * kv(0, np.hypot(s, h)),
                          -b_slow, S_slow - b_slow)[0]
assert local_exponent(full_power, 2000.0) > 0.495

diffusion_length = np.sqrt(D * dwell)
P_law = sqrt_law(speed)
P_full = full_power(speed)
b_example = strip_peak(pe_example / 2)[1]
radiation = Stefan_Boltzmann * T_peak**4

print(f"conductivity k = {k:.1f} W/(m K)")
print(f"heat capacity per volume C = {C/1e6:.2f} J/(cm3 K)")
print(f"diffusivity D = {D*1e4:.4f} cm2/s")
print(f"line width = {width*1e6:.0f} um; speed = {speed:.1f} m/s")
print(f"start = {T_start-zero_Celsius:.0f} C; peak = {T_peak-zero_Celsius:.0f} C")
print(f"temperature rise = {rise:.0f} K")
print(f"dwell time = {dwell*1e6:.1f} us")
print(f"Peclet number v*w/D = {pe_example:.2f}")
print(f"diffusion length sqrt(D*dwell) = {diffusion_length*1e6:.2f} um")
print(f"equivalent heated depth, solver = {heated_depth*1e6:.2f} um")
print(f"absorbed flux, sqrt law = {flux/1e6:.1f} W/mm2")
print(f"absorbed power, sqrt law = {P_law/1e3:.2f} W/mm")
print(f"absorbed power, full 2D = {P_full/1e3:.2f} W/mm")
print(f"total for {line_length*1e3:.0f} mm line, 2D = {P_full*line_length:.0f} W")
print(f"absorbed energy density, 2D = {P_full/speed/1e4:.2f} J/cm2")
print(f"peak ahead of trailing edge = {b_example*2*D/speed*1e6:.2f} um")
print("speed m/s | dwell us | Pe | 2D W/mm | sqrt law W/mm | exponent")
for v in speeds:
    print(f"{v:.1f} | {width/v*1e6:.1f} | {v*width/D:.2f} | "
          f"{full_power(v)/1e3:.2f} | {sqrt_law(v)/1e3:.2f} | "
          f"{local_exponent(full_power, v):.3f}")
print(f"2D power ratio, Pe 1600 to 400 = {power_ratio:.4f}")
print(f"thin-film power exponent, solver = {film_exponent:.4f}")
print(f"Gaussian, same FWHM, reduced = {gaussian_reduced:.2f} W/mm")
print(f"Gaussian, same FWHM, full 2D = {gaussian_full:.2f} W/mm")
print(f"variable k at start = {k*T_mid/T_start:.1f} W/(m K)")
print(f"variable k at peak = {k*T_mid/T_peak:.1f} W/(m K)")
print(f"variable-property flux ratio, dwell/4*dwell = {variable_ratio:.4f}")
print(f"variable/constant-property power = {variable_short/flux:.4f}")
print(f"absorption depth = {absorption_depth*1e6:.1f} um")
print(f"power factor from absorption depth = {buried_power(speed)/P_law:.4f}")
print(f"1D exponent with this depth = {local_exponent(buried_power, speed):.3f}")
print(f"wafer thickness = {wafer*1e6:.0f} um")
print(f"added peak rise from back face at {speeds[0]:.1f} m/s = {100*image_sum/G_slow:.3f} %")
print(f"black-body loss/absorbed flux = {100*radiation/flux:.4f} %")
print(f"line length/diffusion length = {line_length/diffusion_length:.0f}")
print(f"rough melting point used = {T_melt-zero_Celsius:.0f} C")
print(f"linear power margin to melting = {100*(T_melt-T_peak)/rise:.1f} %")
print("tests ok")
```

It prints:

```
conductivity k = 25.0 W/(m K)
heat capacity per volume C = 2.20 J/(cm3 K)
diffusivity D = 0.1136 cm2/s
line width = 100 um; speed = 2.0 m/s
start = 400 C; peak = 1300 C
temperature rise = 900 K
dwell time = 50.0 us
Peclet number v*w/D = 17.60
diffusion length sqrt(D*dwell) = 23.84 um
equivalent heated depth, solver = 21.12 um
absorbed flux, sqrt law = 836.5 W/mm2
absorbed power, sqrt law = 83.65 W/mm
absorbed power, full 2D = 87.46 W/mm
total for 10 mm line, 2D = 875 W
absorbed energy density, 2D = 4.37 J/cm2
peak ahead of trailing edge = 6.77 um
speed m/s | dwell us | Pe | 2D W/mm | sqrt law W/mm | exponent
0.1 | 1000.0 | 0.88 | 25.89 | 18.71 | 0.324
0.5 | 200.0 | 4.40 | 47.20 | 41.83 | 0.418
2.0 | 50.0 | 17.60 | 87.46 | 83.65 | 0.466
8.0 | 12.5 | 70.40 | 169.84 | 167.31 | 0.488
2D power ratio, Pe 1600 to 400 = 1.9950
thin-film power exponent, solver = 0.9987
Gaussian, same FWHM, reduced = 106.77 W/mm
Gaussian, same FWHM, full 2D = 106.99 W/mm
variable k at start = 41.7 W/(m K)
variable k at peak = 17.8 W/(m K)
variable-property flux ratio, dwell/4*dwell = 2.0000
variable/constant-property power = 0.9694
absorption depth = 3.0 um
power factor from absorption depth = 1.1157
1D exponent with this depth = 0.554
wafer thickness = 775 um
added peak rise from back face at 0.1 m/s = 0.041 %
black-body loss/absorbed flux = 0.0415 %
line length/diffusion length = 420
rough melting point used = 1410 C
linear power margin to melting = 12.2 %
tests ok
```
